# Spin-orbit coupling in a cubic eg shell: a program that tests the result

```python
"""
Result under test: for one d electron in a cubic field, lambda L.S has no matrix
elements inside the eg shell, and coupling to t2g states lower by Delta raises
all four eg spin-orbitals by 3 lambda^2/(2 Delta) at second order.
Symbols: L, S angular momenta in units of hbar; lam = lambda (energy);
delta = Delta (energy); X = L.S; t2g energy is zero without spin-orbit coupling.
Orbital order: z2, x2-y2 (eg), yz, zx, xy (t2g). Spin is the fast index.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

x, y, z = sp.symbols("x y z", real=True)


def sphere_average(expression):
    """Exact average of a polynomial over the unit sphere."""
    total = sp.Integer(0)
    for powers, coefficient in sp.Poly(sp.expand(expression), x, y, z).terms():
        if all(p % 2 == 0 for p in powers):
            top = sp.Integer(1)
            for p in powers:
                top *= sp.factorial2(p - 1)
            total += coefficient * top / sp.factorial2(sum(powers) + 1)
    return total


# Angular momentum matrices from the differential operator -i r x grad
shapes = [2*z**2 - x**2 - y**2, x**2 - y**2, y*z, z*x, x*y]
orbitals = [f / sp.sqrt(sphere_average(f**2)) for f in shapes]
L = []
for u, v in ((y, z), (z, x), (x, y)):
    matrix = np.zeros((5, 5), complex)
    for j, f in enumerate(orbitals):
        image = u*sp.diff(f, v) - v*sp.diff(f, u)
        for i, g in enumerate(orbitals):
            matrix[i, j] = -1j*float(sphere_average(g*image))
    L.append(matrix)
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j*L[2])
assert np.allclose(sum(a @ a for a in L), 6*np.eye(5))
assert np.allclose(L[2][:, 0], 0)
assert np.allclose(L[2][:, 1], [0, 0, 0, 0, 2j])

S = [0.5*np.array(m, complex) for m in
     ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
X = sum(np.kron(a, s) for a, s in zip(L, S))
eg_block = X[:4, :4]
largest_eg_element = np.max(np.abs(eg_block))
assert largest_eg_element < 1e-12
assert np.allclose(X @ X, 1.5*np.eye(10) - 0.5*X)
second_order_matrix = X[:4, 4:] @ X[4:, :4]
assert np.allclose(second_order_matrix, 1.5*np.eye(4))


def hamiltonian(lam, delta):
    return np.kron(np.diag([delta, delta, 0, 0, 0]), np.eye(2)) + lam*X


def upper_root(lam, delta):
    return (delta - lam/2)/2 + np.sqrt(((delta + lam/2)/2)**2 + 1.5*lam**2)


# Exact degeneracy and closed form, against diagonalization, both signs of lambda
for ratio in (-0.3, -0.01, 0.01, 0.3):
    levels = np.linalg.eigvalsh(hamiltonian(ratio, 1.0))
    root = upper_root(ratio, 1.0)
    assert np.ptp(levels[6:]) < 1e-12
    assert np.allclose(levels[6:], root, atol=1e-12)
    expected_lower = np.sort([-ratio/2 - (root - 1)]*4 + [ratio]*2)
    assert np.allclose(levels[:6], expected_lower, atol=1e-12)

# Expansion coefficients extracted from numerical levels
small = 0.01
shift_plus = np.mean(np.linalg.eigvalsh(hamiltonian(small, 1.0))[6:]) - 1
shift_minus = np.mean(np.linalg.eigvalsh(hamiltonian(-small, 1.0))[6:]) - 1
even_part = (shift_plus + shift_minus)/2
coefficient_2 = even_part/small**2
coefficient_3 = (shift_plus - shift_minus)/2/small**3
coefficient_4 = (coefficient_2 - 1.5)/small**2
# tolerances cover the next omitted power of lambda/Delta
assert abs(coefficient_2 - 1.5) < 1e-3
assert abs(coefficient_3 + 0.75) < 5e-3
assert abs(coefficient_4 + 1.875) < 1e-2

# Spin 1 with the same orbitals: the uniform shift is lost
S_one = [np.array([[-1j*float(sp.LeviCivita(a, b, c)) for c in range(3)]
                   for b in range(3)]) for a in range(3)]
X_one = sum(np.kron(a, s) for a, s in zip(L, S_one))
assert np.allclose(X_one[:6, :6], 0)
spin_one_shifts = np.linalg.eigvalsh(X_one[:6, 6:] @ X_one[6:, :6])
assert np.allclose(spin_one_shifts, [2, 2, 2, 6, 6, 6])

# Worked example: illustrative values for Ti 3d states in TiN (eV); delta is a
# ligand-field size, and LDA puts the zone-centre separation nearer 1.2 to 1.4 eV
lam, delta = 0.02, 2.0
levels, vectors = np.linalg.eigh(hamiltonian(lam, delta))
shift_second = 1.5*lam**2/delta
shift_exact = np.mean(levels[6:]) - delta
admixture = np.mean(np.sum(np.abs(vectors[4:, 6:])**2, axis=0))
assert abs(shift_exact/shift_second - 1) < lam/delta
assert abs(admixture/(1.5*(lam/delta)**2) - 1) < 2*lam/delta
kB = const.k/const.e


def axial_projectors(direction):
    """Projectors on sigma, pi, delta d states about a direction."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    along = sum(c*a for c, a in zip(n, L))
    M, one = along @ along, np.eye(5)
    return ((M - one) @ (M - 4*one)/4, -M @ (M - 4*one)/3, M @ (M - one)/12)


# Neglected effect 1: tetragonal strain, sigma ligands, strength ~ length^-7
def ligand_field(strain):
    strengths = [delta/3, delta/3, delta/3*(1 + strain)**-7]
    return sum(2*e*axial_projectors(n)[0] for e, n in zip(strengths, np.eye(3)))


assert np.allclose(ligand_field(0.0), np.diag([delta, delta, 0, 0, 0]))
strain = 1e-3
strained = np.linalg.eigvalsh(np.kron(ligand_field(strain), np.eye(2)) + lam*X)
strain_splitting = strained[9] - strained[6]
strain_slope = 14*delta/3
# one percent covers the quadratic term in strain
assert abs(strain_splitting/(strain_slope*strain) - 1) < 0.01
strain_equal = shift_second/strain_slope

# Neglected effect 2: dispersion, nearest-neighbour Ti-Ti hopping on the fcc lattice.
# This model has no nitrogen orbitals, so its splittings and mixing are not values
# for TiN: there p-d mixing reverses the sign of the eg splitting at 10% of Gamma-X
# and makes it about ten times larger in LDA.
V_sigma, V_pi, V_delta = -0.5, 0.25, 0.0
lattice_nm = 0.42
neighbours = [np.array(v)/2 for v in itertools.product((-1, 0, 1), repeat=3)
              if np.dot(v, v) == 2]
hops = [sum(V*P for V, P in zip((V_sigma, V_pi, V_delta), axial_projectors(R)))
        for R in neighbours]
at_centre = sum(hops)
assert len(neighbours) == 12
assert np.allclose(at_centre[:2, 2:], 0)
assert np.allclose(at_centre[:2, :2], at_centre[0, 0]*np.eye(2))


def band_change(k):
    """Change of the d Hamiltonian from the zone centre, k in 2 pi/a."""
    return sum((np.cos(2*np.pi*np.dot(k, R)) - 1)*T
               for R, T in zip(neighbours, hops))


def eg_band_splitting(fraction):
    block = band_change([0, 0, fraction])[:2, :2]
    return np.ptp(np.linalg.eigvalsh(block))


fraction_equal = brentq(lambda f: eg_band_splitting(f) - shift_second, 0, 0.5)
k_equal = fraction_equal*2*np.pi/lattice_nm
mixing_L = np.linalg.svd(band_change([0.5]*3)[:2, 2:], compute_uv=False)[0]
assert np.allclose(band_change([0, 0, 0.1])[:2, 2:], 0)
assert mixing_L > lam

# Neglected effect 3: nitrogen admixture lowers the d weights of both shells
weight_eg, weight_t2g = 0.7, 0.9
scale = np.diag(np.repeat(np.sqrt([weight_eg]*2 + [weight_t2g]*3), 2))
covalent = hamiltonian(0.0, delta) + lam*scale @ X @ scale
covalent_shift = np.mean(np.linalg.eigvalsh(covalent)[6:]) - delta
assert abs(covalent_shift/(weight_eg*weight_t2g*shift_second) - 1) < 0.01

# Neglected effect 4: temperature and lifetime
temperature, lifetime_fs = 300.0, 3.0
thermal = kB*temperature
broadening = const.hbar/(lifetime_fs*1e-15)/const.e

print(f"largest |L.S| element inside eg: {largest_eg_element:.1e}")
print(f"second-order coefficient, from matrix: {second_order_matrix[0, 0].real:.4f}")
print(f"coefficient of lambda^2/Delta, from levels: {coefficient_2:.5f}")
print(f"coefficient of lambda^3/Delta^2, from levels: {coefficient_3:.4f}")
print(f"coefficient of lambda^4/Delta^3, from levels: {coefficient_4:.4f}")
print("spin-1 shifts in lambda^2/Delta:", np.round(spin_one_shifts, 3))
print(f"input lambda: {lam:.3f} eV")
print(f"input Delta: {delta:.2f} eV")
print(f"lambda/Delta: {lam/delta:.4f}")
print(f"eg shift, second order: {1e3*shift_second:.4f} meV")
print(f"eg shift, diagonalization: {1e3*shift_exact:.4f} meV")
print(f"eg shift as temperature: {shift_second/kB:.2f} K")
print(f"spread of the four eg levels: {1e3*np.ptp(levels[6:]):.1e} meV")
print(f"t2g quartet energy: {1e3*np.mean(levels[:4]):.4f} meV")
print(f"t2g doublet energy: {1e3*np.mean(levels[4:6]):.4f} meV")
print(f"t2g weight in raised eg states: {admixture:.3e}")
print(f"input tetragonal strain: {100*strain:.2f} %")
print(f"eg splitting from this strain: {1e3*strain_splitting:.2f} meV")
print(f"strain whose splitting equals the shift: {100*strain_equal:.5f} %")
print(f"input hopping sigma, pi, delta: {V_sigma}, {V_pi}, {V_delta} eV")
print(f"input lattice constant: {lattice_nm:.2f} nm")
print(f"eg band splitting at 10% of Gamma-X, Ti-Ti hopping only: {1e3*eg_band_splitting(0.1):.1f} meV")
print(f"eg band splitting at X, Ti-Ti hopping only: {eg_band_splitting(1.0):.2f} eV")
print(f"fraction of Gamma-X where it equals the shift: {fraction_equal:.5f}")
print(f"the same wave number: {k_equal:.4f} 1/nm")
print(f"spin-free eg-t2g mixing element at L, Ti-Ti hopping only: {mixing_L:.3f} eV")
print(f"input d weights eg, t2g: {weight_eg}, {weight_t2g}")
print(f"eg shift with these d weights: {1e3*covalent_shift:.4f} meV")
print(f"input temperature: {temperature:.0f} K")
print(f"thermal energy: {1e3*thermal:.2f} meV")
print(f"input electron lifetime: {lifetime_fs:.1f} fs")
print(f"lifetime broadening hbar/tau: {1e3*broadening:.0f} meV")
print(f"thermal energy / eg shift: {thermal/shift_second:.0f}")
print(f"lifetime broadening / eg shift: {broadening/shift_second:.0f}")
print("verified")
```

Printed output:

```
largest |L.S| element inside eg: 0.0e+00
second-order coefficient, from matrix: 1.5000
coefficient of lambda^2/Delta, from levels: 1.49981
coefficient of lambda^3/Delta^2, from levels: -0.7497
coefficient of lambda^4/Delta^3, from levels: -1.8747
spin-1 shifts in lambda^2/Delta: [2. 2. 2. 6. 6. 6.]
input lambda: 0.020 eV
input Delta: 2.00 eV
lambda/Delta: 0.0100
eg shift, second order: 0.3000 meV
eg shift, diagonalization: 0.2985 meV
eg shift as temperature: 3.48 K
spread of the four eg levels: 8.9e-13 meV
t2g quartet energy: -10.2985 meV
t2g doublet energy: 20.0000 meV
t2g weight in raised eg states: 1.484e-04
input tetragonal strain: 0.10 %
eg splitting from this strain: 9.29 meV
strain whose splitting equals the shift: 0.00321 %
input hopping sigma, pi, delta: -0.5, 0.25, 0.0 eV
input lattice constant: 0.42 nm
eg band splitting at 10% of Gamma-X, Ti-Ti hopping only: 73.4 meV
eg band splitting at X, Ti-Ti hopping only: 3.00 eV
fraction of Gamma-X where it equals the shift: 0.00637
the same wave number: 0.0952 1/nm
spin-free eg-t2g mixing element at L, Ti-Ti hopping only: 1.061 eV
input d weights eg, t2g: 0.7, 0.9
eg shift with these d weights: 0.1881 meV
input temperature: 300 K
thermal energy: 25.85 meV
input electron lifetime: 3.0 fs
lifetime broadening hbar/tau: 219 meV
thermal energy / eg shift: 86
lifetime broadening / eg shift: 731
verified
```
